# Threshold shift from a tunnelling front in a uniformly trapped gate oxide: test program

```python
"""Threshold shift from a tunnelling front that fills uniform oxide traps.

Result under test (t >> t1, front many decay lengths away from the gate):
  shift = (q N / eps) * [ d*lam*G - lam^2*G^2/2 - pi^2*lam^2/12 ],
  G = ln(t/t1) + Euler gamma
d: thickness of the trap-bearing film, eps: its permittivity, N: trap density,
lam = 1/(2 kappa): decay length of the tunnelling probability,
t1: capture time at the channel side of the film (depth x = 0).
Lengths are in nm, energies in eV, potentials in V, times in s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal

GAMMA = np.euler_gamma
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
K_B = const.k / const.e  # eV/K

# Inputs: rough typical values for Al2O3 on n-channel InGaAs
thickness = 10.0        # nm
eps_rel = 8.5
barrier = 2.2           # eV, band offset; kappa neglects electron energy
mass_oxide = 0.23       # electron masses
trap_density_cm3 = 2e18
onset = 1e-10           # s
field_MV_cm = 1.0
field = 0.1 * field_MV_cm  # V/nm
level_margin = 0.2      # eV, trap level below the Fermi level under stress
oxide_gap = 6.5         # eV, for the two-band estimate
breakdown_MV_cm = 8.0   # rough
activation = 0.3        # eV, assumed for the temperature estimate
gate_area = 1e5         # nm^2, 1 um x 0.1 um

density = trap_density_cm3 * 1e-21  # nm^-3
prefactor = const.e * density * 1e27 / (eps_rel * const.epsilon_0) * 1e-18
kappa = np.sqrt(mass_oxide * barrier / KINETIC)
lam = 1 / (2 * kappa)


def log_time(t):
    return np.log(t / onset) + GAMMA


def derived_moment(t):
    """Derived lever-arm integral in nm^2; times prefactor gives volts."""
    g = log_time(t)
    return thickness * lam * g - lam**2 * (g**2 / 2 + np.pi**2 / 12)


depth = np.linspace(0, thickness, 20001)


def occupation(t):
    return -np.expm1(-(t / onset) * np.exp(-depth / lam))


def direct_moment(t):
    return simpson((thickness - depth) * occupation(t), x=depth)


# Test: decay of the channel wave function in the film and in an interlayer
def bound_state(interlayer_nm):
    h = 0.01
    n_well, n_inter, n_film = 1000, round(interlayer_nm / h), 500
    counts = [n_well, n_inter, n_film]
    potential = np.repeat([0.0, 3.1, barrier], counts)
    mass = np.repeat([0.043, 0.5, mass_oxide], counts)
    inv_link = 0.5 * (1 / mass[1:] + 1 / mass[:-1])
    inv_left = np.concatenate(([1 / mass[0]], inv_link))
    inv_right = np.concatenate((inv_link, [1 / mass[-1]]))
    diag = KINETIC / h**2 * (inv_left + inv_right) + potential
    energy, vec = eigh_tridiagonal(diag, -KINETIC / h**2 * inv_link,
                                   select='i', select_range=(0, 0))
    return energy[0], vec[n_well + n_inter:, 0]**2


energy, tail = bound_state(0.0)
decay_numeric = np.log(tail[50] / tail[150])  # over 1 nm
decay_derived = 2 * np.sqrt(mass_oxide * (barrier - energy) / KINETIC)
assert abs(decay_numeric / decay_derived - 1) < 2e-3
energy_i, tail_thin = bound_state(0.4)
_, tail_thick = bound_state(0.7)
inter_numeric = np.log(tail_thin[50] / tail_thick[50])
inter_derived = 2 * 0.3 * np.sqrt(0.5 * (3.1 - energy_i) / KINETIC)
assert abs(inter_numeric / inter_derived - 1) < 1e-2


# Test: lever arm from a two-layer Poisson solution at fixed channel charge
def poisson_shift(n_inter, n_front):
    h = 0.05
    n_film = round(thickness / h)
    eps = np.repeat([3.9, eps_rel], [n_inter, n_film])
    n = len(eps)
    weight = np.zeros(n + 1)
    weight[n_inter:n_inter + n_front + 1] = 1.0
    weight[[n_inter, n_inter + n_front]] = 0.5
    matrix = (np.diag(-(eps[1:] + eps[:-1])) + np.diag(eps[1:-1], 1)
              + np.diag(eps[1:-1], -1)) / h

    def channel_displacement(gate_voltage, traps_on):
        rhs = traps_on * prefactor * eps_rel * weight[1:n] * h
        rhs[-1] -= eps[-1] * gate_voltage / h
        return -eps[0] * np.linalg.solve(matrix, rhs)[0] / h

    reference = channel_displacement(1.0, 0)
    change = channel_displacement(1.0, 1) - reference
    return -change / (reference - channel_displacement(0.0, 0))


front_test = 84 * 0.05
sharp = prefactor * (thickness * front_test - front_test**2 / 2)
for cells in (10, 20):
    assert abs(poisson_shift(cells, 84) / sharp - 1) < 1e-7

# Test: filled number and lever-arm integral against quadrature
times = [1e-6, 1e-3, 1.0, 1e3]
for t in times:
    filled = simpson(occupation(t), x=depth)
    assert abs(filled / (lam * log_time(t)) - 1) < 1e-6
    assert abs(direct_moment(t) / derived_moment(t) - 1) < 1e-6

# Test: correction when the front comes close to the gate
edge = 1e-2
t_edge = onset * edge * np.exp(thickness / lam)
excess = direct_moment(t_edge) - derived_moment(t_edge)
assert abs(excess / (lam**2 * edge) - 1) < 1e-2

# Test: slope and curvature in ln t, and the lever arm as cause of curvature
step = 0.5
for t in times:
    trio = [t * np.exp(s) for s in (-step, 0, step)]
    low, mid, high = [direct_moment(s) for s in trio]
    slope = (high - low) / (2 * step)
    assert abs(slope / (lam * (thickness - lam * log_time(t))) - 1) < 1e-6
    curvature = (high - 2 * mid + low) / step**2
    assert abs(curvature / -lam**2 - 1) < 1e-3
    low, mid, high = [thickness * simpson(occupation(s), x=depth)
                      for s in trio]
    assert abs(high - 2 * mid + low) / step**2 < 1e-3 * lam**2


# Rate model with barrier tilt, escape to the gate and two-band dispersion
def rate_model(t, tilt=0.0, escape=False, gap=np.inf, margin=level_margin):
    def action(height):
        local = height - tilt * depth
        wave = np.sqrt(mass_oxide * local * (1 - local / gap) / KINETIC)
        return 2 * cumulative_trapezoid(wave, depth, initial=0)

    s_in = action(barrier)
    s_out = action(barrier + margin)[::-1]
    capture = np.exp(-s_in) / onset
    loss = np.exp(-s_out) / onset if escape else np.zeros_like(depth)
    total = capture + loss
    filled = capture / total * -np.expm1(-total * t)
    stall = np.interp(0.0, s_in - s_out, depth)
    return prefactor * simpson((thickness - depth) * filled, x=depth), stall


# Test: ceiling and stall depth when traps also empty to the gate
ceiling = prefactor * (3 * thickness**2 / 8 - np.pi**2 * lam**2 / 24)
saturated, stall_symmetric = rate_model(1e40, escape=True, margin=0.0)
assert abs(saturated / ceiling - 1) < 1e-6
assert abs(stall_symmetric - thickness / 2) < 1e-6

# Test: Monte Carlo over discrete traps, mean and spread between devices
t_end = 1e3
front = lam * log_time(t_end)
rng = np.random.default_rng(7)
devices = 2000
counts = rng.poisson(density * gate_area * thickness, devices)
owner = np.repeat(np.arange(devices), counts)
place = rng.uniform(0, thickness, counts.sum())
wait = rng.exponential(size=counts.sum()) * onset * np.exp(place / lam)
kick = prefactor / (density * gate_area) * (thickness - place) * (wait < t_end)
sample = np.bincount(owner, weights=kick, minlength=devices)
shift_end = prefactor * derived_moment(t_end)
second = (thickness**3 - (thickness - front)**3) / 3
spread = prefactor * np.sqrt(second / (density * gate_area))
assert abs(sample.mean() / shift_end - 1) < 4e-3   # statistical error 0.1 %
assert abs(sample.std() / spread - 1) < 0.07       # statistical error 1.6 %

# Sizes of neglected effects at the end of the stress
drop = field * thickness


def percent(value):
    return 100 * (value / shift_end - 1)


tilted, _ = rate_model(t_end, tilt=field)
escaping, _ = rate_model(t_end, escape=True)
two_band, _ = rate_model(t_end, gap=oxide_gap)
combined, _ = rate_model(t_end, field, True, oxide_gap)
_, stall_tilted = rate_model(t_end, field, True)
slope_end = prefactor * lam * (thickness - front)
density_loss = shift_end / drop
feedback = 100 * slope_end * np.log(1 - density_loss) / shift_end
speedup = np.exp(activation / K_B * (1 / 300 - 1 / 400))
hot = prefactor * derived_moment(t_end * speedup)
t_mid = onset * np.exp(thickness / (2 * lam) - GAMMA)
ten_years = 10 * const.Julian_year
long_rate, _ = rate_model(ten_years, field, True)

print("INPUTS (rough typical values)")
print(f"film thickness {thickness:.1f} nm, relative permittivity {eps_rel}")
print(f"barrier {barrier} eV, oxide mass {mass_oxide} electron masses")
print(f"trap density {trap_density_cm3:.1e} cm^-3, onset time {onset:.0e} s")
print(f"oxide field {field_MV_cm} MV/cm, trap level margin {level_margin} eV")
print("DERIVED CONSTANTS")
print(f"kappa {kappa:.4f} nm^-1, decay length lambda {lam:.4f} nm")
print(f"front advance per decade {lam * np.log(10):.4f} nm")
print(f"q N / eps = {1e3 * prefactor:.4f} mV/nm^2")
print(f"constant term {-1e3 * prefactor * np.pi**2 * lam**2 / 12:.4f} mV")
print("SHIFT: time, G, front, linear, quadratic, total, quadrature")
for t in times + [ten_years]:
    g = log_time(t)
    linear = 1e3 * prefactor * thickness * lam * g
    quadratic = -1e3 * prefactor * (lam * g)**2 / 2
    print(f"{t:.3e} s  {g:.3f}  {lam * g:.3f} nm  {linear:.2f}  "
          f"{quadratic:.2f}  {1e3 * prefactor * derived_moment(t):.2f}  "
          f"{1e3 * prefactor * direct_moment(t):.2f} mV")
print("SLOPE PER DECADE and quadratic/linear ratio")
for t in times:
    rate = prefactor * lam * np.log(10) * (thickness - lam * log_time(t))
    ratio = lam * log_time(t) / (2 * thickness)
    print(f"{t:.0e} s  {1e3 * rate:.3f} mV/decade  ratio {ratio:.4f}")
sharp_front = lam * np.log(t_end / onset)
sharp_end = prefactor * (thickness * sharp_front - sharp_front**2 / 2)
print(f"sharp front without gamma at 1000 s: {1e3 * sharp_end:.2f} mV")
print("LIMITS")
print(f"front reaches mid-film at {t_mid:.3e} s = {t_mid / 86400:.2f} days")
print(f"ceiling with symmetric gate escape {1e3 * ceiling:.2f} mV")
print(f"ten years, with tilt, escape and level margin {1e3 * long_rate:.2f} mV")
print("NEGLECTED EFFECTS at 1000 s (change of total shift)")
print(f"barrier tilt {percent(tilted):+.2f} %")
print(f"escape to gate, no tilt {percent(escaping):+.3f} %")
print(f"two-band oxide, gap {oxide_gap} eV: {percent(two_band):+.2f} %")
print(f"all three together {percent(combined):+.2f} %")
print(f"stall depth with tilt and trap level margin {stall_tilted:.3f} nm")
print(f"channel density loss about {100 * density_loss:.1f} %")
print(f"its effect through slower capture {feedback:+.2f} %")
print(f"trap field / applied field {prefactor * front / field:.3f}")
for temp in (300, 400):
    empty = 1 / (1 + np.exp(level_margin / (K_B * temp)))
    print(f"thermally empty traps at x = 0, {temp} K: {100 * empty:.3f} %")
print(f"300 to 400 K, activation {activation} eV: {percent(hot):+.2f} %")
print(f"device spread, gate 1 um x 0.1 um: {1e3 * spread:.2f} mV")
print(f"oxide drop {drop:.2f} V against barrier {barrier} eV")
print(f"field / rough breakdown field {field_MV_cm / breakdown_MV_cm:.3f}")
print("TEST VALUES")
print(f"tail decay {decay_numeric:.4f}, derived {decay_derived:.4f} nm^-1")
print(f"interlayer +0.3 nm: ln factor {inter_numeric:.4f}, "
      f"derived {inter_derived:.4f}")
print(f"Monte Carlo mean {1e3 * sample.mean():.2f} mV, "
      f"spread {1e3 * sample.std():.2f} mV")
print("success")
```

Running it gives:

```
INPUTS (rough typical values)
film thickness 10.0 nm, relative permittivity 8.5
barrier 2.2 eV, oxide mass 0.23 electron masses
trap density 2.0e+18 cm^-3, onset time 1e-10 s
oxide field 1.0 MV/cm, trap level margin 0.2 eV
DERIVED CONSTANTS
kappa 3.6443 nm^-1, decay length lambda 0.1372 nm
front advance per decade 0.3159 nm
q N / eps = 4.2577 mV/nm^2
constant term -0.0659 mV
SHIFT: time, G, front, linear, quadratic, total, quadrature
1.000e-06 s  9.788  1.343 nm  57.17  -3.84  53.27  53.27 mV
1.000e-03 s  16.695  2.291 nm  97.53  -11.17  86.29  86.29 mV
1.000e+00 s  23.603  3.238 nm  137.88  -22.33  115.49  115.49 mV
1.000e+03 s  30.511  4.186 nm  178.23  -37.30  140.86  140.86 mV
3.156e+08 s  43.173  5.923 nm  252.20  -74.69  177.44  177.44 mV
SLOPE PER DECADE and quadratic/linear ratio
1e-06 s  11.644 mV/decade  ratio 0.0671
1e-03 s  10.370 mV/decade  ratio 0.1145
1e+00 s  9.095 mV/decade  ratio 0.1619
1e+03 s  7.820 mV/decade  ratio 0.2093
sharp front without gamma at 1000 s: 138.95 mV
LIMITS
front reaches mid-film at 3.770e+05 s = 4.36 days
ceiling with symmetric gate escape 159.63 mV
ten years, with tilt, escape and level margin 162.36 mV
NEGLECTED EFFECTS at 1000 s (change of total shift)
barrier tilt +3.95 %
escape to gate, no tilt -0.000 %
two-band oxide, gap 6.5 eV: +15.46 %
all three together +14.33 %
stall depth with tilt and trap level margin 5.130 nm
channel density loss about 14.1 %
its effect through slower capture -0.37 %
trap field / applied field 0.178
thermally empty traps at x = 0, 300 K: 0.044 %
thermally empty traps at x = 0, 400 K: 0.301 %
300 to 400 K, activation 0.3 eV: +6.76 %
device spread, gate 1 um x 0.1 um: 4.93 mV
oxide drop 1.00 V against barrier 2.2 eV
field / rough breakdown field 0.125
TEST VALUES
tail decay 7.1760, derived 7.1764 nm^-1
interlayer +0.3 nm: ln factor 3.7862, derived 3.7872
Monte Carlo mean 140.90 mV, spread 5.02 mV
success
```
